\section*{Decay with distributed rate constants: bounds and inversion}

\subsection*{The model and the claims}

Consider a model of persistent photoconductivity in a zinc oxide film. Light has put a set of metastable centres into a state in which each supplies one conduction electron. At $t=0$ the light is switched off, and three premises hold from then on.
\begin{itemize}
\item Each centre relaxes in one irreversible first-order step with its own constant rate $k>0$.
\item The centres relax independently of one another.
\item The excess conductivity is proportional to the number of centres that have not yet relaxed.
\end{itemize}
Let $S(t)$ be the excess conductivity divided by its value at $t=0$, and let $f(k)$ be the normalised density of rates. Angle brackets without an index denote the average over $f$. For a large number of centres,
\begin{equation}
S(t)=\langle e^{-kt}\rangle=\int_0^\infty f(k)\,e^{-kt}\,dk .
\label{S}
\end{equation}
The average over the centres that survive at time $t$, and the effective rate, are defined by
\begin{equation}
\langle A\rangle_t=\frac{\langle A\,e^{-kt}\rangle}{\langle e^{-kt}\rangle},
\qquad
k_{\rm eff}(t)=-\frac{d\ln S}{dt}.
\label{tilt}
\end{equation}

Three general claims will be derived. The first and third hold for $t>0$; the second requires a finite mean rate $\langle k\rangle$.
\begin{equation}
(-1)^n\frac{d^nS}{dt^n}\ge 0,\quad n=0,1,2,\dots
\label{cm}
\end{equation}
\begin{equation}
S(t)\ge e^{-\langle k\rangle t}
\label{jensen}
\end{equation}
\begin{equation}
k_{\rm eff}=\langle k\rangle_t,\qquad \frac{dk_{\rm eff}}{dt}=-{\rm Var}_t(k)
\label{var}
\end{equation}
Property (\ref{cm}) is called complete monotonicity.

Two special distributions follow. In the first, $k=\nu e^{-E/k_BT}$ with a common prefactor $\nu$, temperature $T$, and barriers $E$ spread uniformly over an interval of width $W$. Write $w=W/k_BT$, let $k_{\max}$ belong to the lowest barrier, and let $k_{\min}=k_{\max}e^{-w}$ belong to the highest. Then
\begin{equation}
S(t)\simeq 1-\frac{k_BT}{W}\left[\ln(k_{\max}t)+\gamma\right],
\qquad k_{\min}t\ll1\ll k_{\max}t,
\label{log}
\end{equation}
where $\gamma=-\int_0^\infty e^{-x}\ln x\,dx$ is Euler's constant, about 0.5772. In the second, with a time constant $\tau$,
\begin{equation}
S(t)=e^{-\sqrt{t/\tau}}
\quad\Longleftrightarrow\quad
f(k)=\frac{\tau\,e^{-1/(4k\tau)}}{2\sqrt{\pi}\,(k\tau)^{3/2}} .
\label{str}
\end{equation}

The first route treats $S$ as a probability and uses averages. The second follows populations in time and uses differential equations. Cover the lines after each question until you have an answer.

\subsection*{Route 1: averages over lifetimes}

\textbf{Signs of the derivatives.} Choose a time step $h>0$ and form the alternating sum of $S(t),S(t+h),\dots,S(t+nh)$ with binomial coefficients.

\emph{Predict: what does this sum become under the average?}

The binomial theorem collects the exponentials:
\begin{equation}
\sum_{j=0}^{n}(-1)^j\binom nj S(t+jh)
=\left\langle e^{-kt}\left(1-e^{-kh}\right)^n\right\rangle\ge0 .
\end{equation}
The function $S$ is a Laplace transform of a probability law, so it is analytic for $t>0$. Dividing by $h^n$ and letting $h\to0$ turns the left side into $(-1)^nS^{(n)}(t)$. A limit of non-negative numbers is non-negative, which proves (\ref{cm}).

\textbf{The lower bound.} Let $m=\langle k\rangle$ be finite. The inequality $e^{-y}\ge1-y$ holds for every real $y$.

\emph{Predict: which $y$ makes the linear term vanish on averaging?}

Take $y=(k-m)t$:
\begin{equation}
e^{-kt}=e^{-mt}e^{-(k-m)t}\ge e^{-mt}\left[1-(k-m)t\right].
\end{equation}
The average of $k-m$ is zero, so (\ref{jensen}) follows.

\textbf{The effective rate.} Fix $t>0$ and shift time by a small $u$. By definition (\ref{tilt}),
\begin{equation}
\frac{S(t+u)}{S(t)}=\langle e^{-ku}\rangle_t
=1-\langle k\rangle_t\,u+\tfrac12\langle k^2\rangle_t\,u^2+O(u^3).
\label{shift}
\end{equation}
These moments are finite because $k^je^{-kt}$ is bounded for each $j$.

\emph{Predict: what multiplies $u^2/2$ after you take the logarithm?}

With $\ln(1+z)=z-z^2/2+\dots$,
\begin{equation}
\ln S(t+u)-\ln S(t)
=-\langle k\rangle_t\,u+\tfrac12\left[\langle k^2\rangle_t-\langle k\rangle_t^2\right]u^2+O(u^3).
\end{equation}
Comparison with the Taylor series of $\ln S$ gives $(\ln S)'=-\langle k\rangle_t$ and $(\ln S)''={\rm Var}_t(k)$. This is (\ref{var}).

Equation (\ref{shift}) also lets the lower bound start at any $t_0>0$. The survivors have the finite mean rate $k_{\rm eff}(t_0)$, so for $u\ge0$
\begin{equation}
S(t_0+u)\ge S(t_0)\,e^{-k_{\rm eff}(t_0)\,u}.
\label{restart}
\end{equation}

\textbf{Flat barriers.} Give each centre the lifetime $X/k$, where $X$ is random with density $e^{-x}$ and independent of the barrier. The chance that $X/k>t$ is $e^{-kt}$, as required. Measure the barrier above the lowest one as $\epsilon=(E-E_{\min})/k_BT$, which is uniform on $(0,w)$. A centre survives when $X>k_{\max}t\,e^{-\epsilon}$, that is, when
\begin{equation}
\epsilon>\ln(k_{\max}t)-\ln X .
\end{equation}

\emph{Predict: for fixed $X$, what fraction of the barriers satisfies this?}

If the right side lies between 0 and $w$, the fraction is $1-[\ln(k_{\max}t)-\ln X]/w$. Averaging this linear expression over all $X$, with $\langle\ln X\rangle=-\gamma$, produces (\ref{log}). The constant $\gamma$ is therefore minus the mean logarithm of the reduced lifetime.

The linear expression exceeds 1 for $X>a$ and is negative for $X<b$, where $a=k_{\max}t$ and $b=k_{\min}t$. A fraction must stay between 0 and 1, and restoring these limits gives
\begin{equation}
S=1-\frac{\ln a+\gamma}{w}+\frac{D_b-D_a}{w},
\end{equation}
\begin{equation}
D_a=\int_a^\infty e^{-x}\ln\frac xa\,dx,\qquad
D_b=\int_0^b e^{-x}\ln\frac bx\,dx .
\label{clip}
\end{equation}
Since $\ln(x/a)\le x/a-1$, the first correction obeys $0<D_a<e^{-a}/a$. Since $e^{-x}\le1$, the second obeys $0<D_b<b$. Both vanish for $a\to\infty$ and $b\to0$.

\textbf{The stretched exponential.} Insert the density of (\ref{str}) into (\ref{S}) and substitute $v=1/(2\sqrt{k\tau})$. Then $f(k)\,|dk|=(2/\sqrt\pi)\,e^{-v^2}dv$. With $\beta=\frac12\sqrt{t/\tau}$,
\begin{equation}
\langle e^{-kt}\rangle=\frac{2}{\sqrt\pi}\int_0^\infty e^{-v^2-\beta^2/v^2}dv
=\frac{2e^{-2\beta}}{\sqrt\pi}\,I,\qquad
I=\int_0^\infty e^{-(v-\beta/v)^2}dv .
\end{equation}

\emph{Predict: what happens to $I$ under $v\to\beta/v$?}

The exponent is unchanged, while $dv$ acquires the factor $\beta/v^2$. Adding the two forms and setting $y=v-\beta/v$ gives
\begin{equation}
2I=\int_0^\infty\left(1+\frac{\beta}{v^2}\right)e^{-(v-\beta/v)^2}dv
=\int_{-\infty}^{\infty}e^{-y^2}dy=\sqrt\pi .
\end{equation}
Hence $\langle e^{-kt}\rangle=e^{-2\beta}=e^{-\sqrt{t/\tau}}$; at $t=0$ the integral gives 1. The uniqueness theorem for Laplace transforms says that no other probability law of $k$ has this transform, so (\ref{str}) holds in both directions.

\subsection*{Route 2: populations in time}

\textbf{Signs of the derivatives.} Let $n(k,t)\,dk$ be the surviving fraction of all centres with rates in $dk$. The rate equation is
\begin{equation}
\frac{\partial n}{\partial t}=-k\,n,\qquad n(k,0)=f(k)\ge0 .
\label{rate}
\end{equation}
Define the moments $M_j(t)=\int_0^\infty k^jn\,dk$, so that $S=M_0$.

\emph{Predict: which moment controls the change of $M_j$?}

Multiplying (\ref{rate}) by $k^j$ and integrating gives the chain
\begin{equation}
\frac{dM_j}{dt}=-M_{j+1}.
\end{equation}
Repeated use yields $(-1)^nS^{(n)}=M_n$. Populations that start non-negative stay non-negative under (\ref{rate}), so $M_n\ge0$, which is (\ref{cm}).

\textbf{The effective rate.} The composition of the survivors is $p=n/S$, and averages over $p$ are the averages $\langle\cdot\rangle_t$. From $dS/dt=-M_1$ follows $k_{\rm eff}=M_1/S=\langle k\rangle_t$. The quotient rule then gives
\begin{equation}
\frac{\partial p}{\partial t}=\left(k_{\rm eff}-k\right)p .
\end{equation}
Centres slower than the current average gain weight, and faster ones lose it.

\emph{Predict: what is the rate of change of the mean of $k$?}

\begin{equation}
\frac{dk_{\rm eff}}{dt}=\int_0^\infty k\left(k_{\rm eff}-k\right)p\,dk
=k_{\rm eff}^2-\langle k^2\rangle_t=-{\rm Var}_t(k).
\end{equation}

\textbf{The lower bound.} A variance is non-negative, so $k_{\rm eff}$ never rises. If $\langle k\rangle$ is finite, $k_{\rm eff}$ starts from that value, and
\begin{equation}
-\ln S(t)=\int_0^t k_{\rm eff}(s)\,ds\le\langle k\rangle\,t .
\end{equation}
This is (\ref{jensen}), obtained from the history of the decay.

\textbf{Flat barriers.} Since $|dE|=k_BT\,dk/k$, uniform barriers mean $f(k)=1/(wk)$ between $k_{\min}$ and $k_{\max}$.

\emph{Predict: why is $dS/dt$ easier to integrate over $k$ than $S$?}

The factor $k$ from the rate equation cancels the $1/k$ in the density:
\begin{equation}
-\frac{dS}{dt}=\frac1w\int_{k_{\min}}^{k_{\max}}e^{-kt}dk
=\frac{e^{-k_{\min}t}-e^{-k_{\max}t}}{w\,t}.
\label{loss}
\end{equation}
Integrate from 0, where $S=1$, and again write $a=k_{\max}t$ and $b=k_{\min}t$:
\begin{equation}
S=1-\frac{J(a)-J(b)}{w},\qquad J(z)=\int_0^z\frac{1-e^{-x}}{x}\,dx .
\end{equation}
Integration by parts gives
\begin{equation}
J(a)=(1-e^{-a})\ln a-\int_0^a e^{-x}\ln x\,dx .
\end{equation}
As $a\to\infty$, $J(a)-\ln a$ tends to $\gamma$. Because $0\le1-e^{-x}\le x$, $0\le J(b)\le b$, and $J(b)$ vanishes as $b\to0$. The logarithmic law (\ref{log}) results.

\textbf{The stretched exponential.} Differentiating $S=e^{-\sqrt{t/\tau}}$ twice shows that it satisfies
\begin{equation}
4\tau t\,S''+2\tau S'-S=0 .
\label{ode}
\end{equation}
Let $F(t)=\int_0^\infty g(k)e^{-kt}dk$ for a density $g$ still to be found. Each derivative of $F$ brings down $-k$.

\emph{Predict: how can the explicit factor $t$ be turned into an operation on $g$?}

Use $te^{-kt}=-\partial e^{-kt}/\partial k$ and integrate by parts. If $k^2ge^{-kt}$ vanishes at both ends,
\begin{equation}
4\tau tF''+2\tau F'-F
=\int_0^\infty\left[4\tau\,(k^2g)'-2\tau k\,g-g\right]e^{-kt}dk .
\end{equation}
Choose $g$ so that the bracket is zero:
\begin{equation}
\frac{g'}{g}=\frac{1}{4\tau k^2}-\frac{3}{2k},
\qquad g=C\,k^{-3/2}e^{-1/(4k\tau)} .
\end{equation}
This $g$ satisfies the end conditions for $t>0$. With $v=k^{-1/2}$ the normalisation is $2C\int_0^\infty e^{-v^2/(4\tau)}dv=2C\sqrt{\pi\tau}=1$, and $g$ becomes the density in (\ref{str}).

It remains to identify $F$. In the variable $z=\sqrt{t/\tau}$, (\ref{ode}) reads $d^2F/dz^2=F$, with solutions $Ae^{-z}+Be^{z}$. As an average of $e^{-kt}$, $F$ stays between 0 and 1, so $B=0$. Since $F(0)=1$, $A=1$. Uniqueness of the transform again makes $g$ the density.

\subsection*{Numbers for the model film}

Take a temperature of 300 K, an assumed barrier width $W$ of 0.4 eV and an assumed fastest rate $k_{\max}$ of 0.05 s$^{-1}$. Then $w$ is 15.5. The table compares the integral over barriers with (\ref{log}).

\begin{center}
\begin{tabular}{ccc}
$t$ (s) & $S$, integral & $S$, logarithmic law\\
\hline
300 & 0.7877 & 0.7877\\
3600 & 0.6271 & 0.6271\\
86400 & 0.4217 & 0.4217
\end{tabular}
\end{center}

The two columns differ by less than 0.001 at these times. At 300 s the lower bound (\ref{jensen}) is 0.379, below the value in the table.

\emph{Predict: how much does $S$ fall when time grows tenfold inside the logarithmic window?}

By (\ref{log}) the fall is $(k_BT/W)\ln10$, here 0.149. Conversely, a measured fall $\Delta S$ per decade gives $W=k_BT\ln10/\Delta S$ under the flat-barrier premise.

\emph{Predict: what does (\ref{jensen}) say about the stretched exponential?}

At large $k$, $k f(k)$ falls as $k^{-1/2}$, so $\langle k\rangle$ diverges and (\ref{jensen}) does not apply. The restarted bound (\ref{restart}) does. Here $k_{\rm eff}(t)=1/(2\sqrt{t\tau})$. Starting at $t_0=\tau$, the bound at $t=4\tau$ is $e^{-5/2}$, or 0.0821, and $S$ itself is $e^{-2}$, or 0.135.

\subsection*{What each route assumes}

Both routes use the three premises of the model. Both require a finite $\langle k\rangle$ for the bound from $t=0$, and a common prefactor with uniform barriers for the logarithmic law. Both use the uniqueness theorem to call the density in (\ref{str}) the inverse of the decay.

Route 1 assumes that the survival probability of a centre is $e^{-kt}$. It uses the analyticity of Laplace transforms for $t>0$, and for flat barriers the independence of $X$ and $\epsilon$. It needs no rate equation for the populations. For the stretched exponential it starts from the density and verifies it.

Route 2 assumes the rate equation (\ref{rate}) for every class of centres. It differentiates under the integral over $k$, which is allowed for $t>0$ because $k^{j}e^{-kt}$ is bounded uniformly on every interval $t\ge t_0>0$. For the stretched exponential it constructs the density from (\ref{ode}), with the end conditions checked afterwards.

\emph{Last prediction: can readings $S$ of 0.80, 0.60 and 0.40 at three equally spaced times come from this model?}

The mean of $k_{\rm eff}$ over an interval, times its length, is the logarithm of the ratio of the end readings. It is 0.288 for the first interval and 0.405 for the second. The effective rate would have to rise, which (\ref{var}) forbids. For such readings, taken as free of error, at least one of the three premises fails, whatever the distribution of rates.